**Effective wall displacement for a triangular well under a finite oxide**

The program tests the leading subband lowering $F\delta_0$, with $\delta_0=(m_b/m_s)/\kappa_0$ and $\kappa_0=\sqrt{2m_bU}/\hbar$. Here $F$ is the force in the channel, $m_s$ and $m_b$ are the channel and oxide masses, and $U$ is the barrier height. High-precision roots for three subbands and three mass ratios confirm the leading law and the next relative term $(E_0/U)[1/2-m_b/(3m_s)]$, where $E_0$ is the hard-wall level; the largest error of its coefficient is $1.3\times10^{-5}$. A finite-volume diagonalization with position-dependent mass is asserted to agree with the Airy matching within 0.01 meV for both example stacks. Further assertions cover the equality of wall pressure and mean force in a charge-bent well, and the return of the two-band model to the parabolic levels at a very large gap. For the InGaAs/Al2O3-like stack at 0.20 MV/cm, the leading lowering is 30.6 meV and the full one 28.1 meV; omitting the mass ratio would give 5.3 meV. For the Si/SiO2-like stack at the same mean field, the leading and full values are both about 1.7 meV. The two-band calculation reduces the InGaAs-like lowering to 23.9 meV. Charge bending acts in the opposite direction: the frozen inversion charge used in the program raises the lowering only to 29.2 meV, but a self-consistent charge at the same sheet density, which the program does not compute, raises it to about 36.5 meV, a larger change than that from the two-band model.

## Numerical check

```python
"""
Result under test: a triangular well V = F z (z > 0, mass ms) bounded by an
oxide of height U and mass mb has levels lowered, relative to a hard wall, by
    F * d0,   d0 = (mb/ms)/kappa0,   kappa0 = sqrt(2 mb U)/hbar,
with next relative correction (E0/U) * (1/2 - mb/(3 ms)).
E0 is the hard-wall level. Lengths are in nm, energies in eV, forces in eV/nm,
masses in free-electron masses. The envelope and its slope/mass are continuous.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
ZEROS, SLOPE_ZEROS = [-values for values in ai_zeros(4)[:2]]


def airy_length(force, ms):
    return (C / (ms * force)) ** (1 / 3)


def hard_level(force, ms, n=0):
    return ZEROS[n] * force * airy_length(force, ms)


def kappa(energy, mb, height):
    return np.sqrt(mb * (height - energy) / C)


def matched_level(force, ms, mb, height, n=0):
    """Level from matching the Airy function to the oxide exponential."""
    length = airy_length(force, ms)

    def mismatch(eps):
        ai, aip, _, _ = airy(-eps)
        shift = mb / (ms * kappa(eps * force * length, mb, height))
        return ai - shift / length * aip

    return force * length * brentq(mismatch, SLOPE_ZEROS[n], ZEROS[n],
                                   xtol=1e-13)


def grid_level(potential, ms, mb, height, oxide_force=0.0, hard=False,
               t_ox=4.0, z_max=40.0):
    """Lowest level by finite volumes, extrapolated from two grid steps."""
    levels = []
    for h in (0.02, 0.01):
        first = 1 if hard else -int(round(t_ox / h)) + 1
        j = np.arange(first, int(round(z_max / h)))
        z = j * h
        right = C / (np.where(j >= 0, ms, mb) * h**2)
        left = C / (np.where(j > 0, ms, mb) * h**2)
        channel = potential(np.maximum(z, 0.0))
        oxide = height + oxide_force * z
        v = np.where(j > 0, channel, oxide)
        v = np.where(j == 0, 0.5 * (channel + oxide), v)
        levels.append(eigh_tridiagonal(left + right + v, -right[:-1],
                                       eigvals_only=True, select='i',
                                       select_range=(0, 0))[0])
    return (4 * levels[1] - levels[0]) / 3


def two_band_level(force, ms, mb, height, gap, hard):
    """Lowest level with channel mass ms*(1 + (E - V)/gap)."""
    z_start = 28.0

    def mismatch(energy):
        def mass(z):
            return ms * (1 + (energy - force * z) / gap)

        def slope(z, y):
            return [mass(z) * y[1], (force * z - energy) * y[0] / C]

        m_end = mass(z_start)
        decay = np.sqrt(m_end * (force * z_start - energy) / C)
        sol = solve_ivp(slope, (z_start, 0.0), [1.0, -decay / m_end],
                        rtol=1e-9, atol=1e-9, method='DOP853')
        psi, flux = sol.y[:, -1]
        if hard:
            return psi
        return psi * kappa(energy, mb, height) / mb - flux

    return brentq(mismatch, 0.05, 0.20, xtol=1e-10)


# ---- Asymptotic law, in scaled units with force = Airy length = 1 ----
mp.mp.dps = 30


def correction_coefficient(n, ratio, height):
    a = -mp.airyaizero(n)
    d0 = mp.sqrt(mp.mpf(ratio) / height)

    def mismatch(s):
        d = mp.sqrt(mp.mpf(ratio) / (height - a + s))
        return mp.airyai(s - a) - d * mp.airyai(s - a, derivative=1)

    s = mp.findroot(mismatch, d0)
    assert abs(s / d0 - 1) < 1e-4       # leading law, every subband
    return (s / d0 - 1) * height / a


worst_coefficient = 0.0
for n_sub in (1, 2, 3):
    for ratio in (0.5, 1.5, 6.0):
        big = mp.mpf(10) ** 6
        # the next error falls as height^(-1/2); two heights remove it
        limit = (2 * correction_coefficient(n_sub, ratio, 4 * big)
                 - correction_coefficient(n_sub, ratio, big))
        error = abs(float(limit) - (0.5 - ratio / 3))
        worst_coefficient = max(worst_coefficient, error)
assert worst_coefficient < 1e-3

# ---- Example inputs: rough values for two kinds of gate stack ----
field = 0.2                  # mean channel field, MV/cm
F = 0.1 * field              # eV/nm
cases = {'InGaAs/Al2O3': (0.043, 0.25, 2.2), 'Si/SiO2': (0.92, 0.50, 3.1)}
gap, eps_s, eps_ox = 0.74, 13.9, 9.0
density, t_ox, temperature = 0.01, 4.0, 300.0   # nm^-2, nm, K


def linear(z):
    return F * z


print(f"mean channel field: {field:.2f} MV/cm")
results = {}
for name, (ms, mb, U) in cases.items():
    E0 = hard_level(F, ms)
    k0 = kappa(0.0, mb, U)
    d0 = mb / ms / k0
    leading = F * d0
    corrected = leading * (1 + E0 / U * (0.5 - mb / (3 * ms)))
    E = matched_level(F, ms, mb, U)
    E_grid = grid_level(linear, ms, mb, U)
    full = E0 - E
    assert abs(E_grid - E) < 1e-5       # 0.01 meV
    assert abs(corrected - full) < 0.5 * abs(leading - full)
    assert abs(leading / full - 1) < 0.15
    assert abs(F / k0 / full - 1) > 0.5  # omitting the mass ratio fails
    results[name] = (E0, E, E_grid, full, d0)
    print(f"-- {name}")
    print(f"channel mass, oxide mass: {ms:.3f}, {mb:.3f} m_e")
    print(f"barrier height: {U:.2f} eV")
    print(f"mass ratio mb/ms: {mb/ms:.3f}")
    print(f"Airy length: {airy_length(F, ms):.3f} nm")
    print(f"penetration depth 1/kappa0: {1/k0:.4f} nm")
    print(f"wall displacement d0: {d0:.4f} nm")
    print(f"hard-wall level: {1e3*E0:.2f} meV")
    print(f"leading lowering: {1e3*leading:.3f} meV")
    print(f"lowering with next term: {1e3*corrected:.3f} meV")
    print(f"full lowering, matching: {1e3*full:.3f} meV")
    print(f"full lowering, grid: {1e3*(E0-E_grid):.3f} meV")
    print(f"lowering if mass ratio omitted: {1e3*F/k0:.3f} meV")

assert abs(results['Si/SiO2'][3] / (F * results['Si/SiO2'][4]) - 1) < 0.02

# ---- Effects left out, for the light-mass channel ----
ms, mb, U = cases['InGaAs/Al2O3']
E0, E, E_grid, full, d0 = results['InGaAs/Al2O3']
second_hard = hard_level(F, ms, 1)
second = matched_level(F, ms, mb, U, 1)

# two-band calculation; a huge gap must restore the parabolic levels
assert abs(two_band_level(F, ms, mb, U, 1e7, True) - E0) < 5e-6
assert abs(two_band_level(F, ms, mb, U, 1e7, False) - E) < 5e-6
np_hard = two_band_level(F, ms, mb, U, gap, True)
np_soft = two_band_level(F, ms, mb, U, gap, False)

# frozen inversion charge bends the well; force averaged over it stays F
z = np.linspace(0.0, 40.0, 4001)
rho = airy(z / airy_length(F, ms) - ZEROS[0])[0] ** 2
rho /= trapezoid(rho, z)
inversion_force = 4 * np.pi * COULOMB * density / eps_s
depletion_force = F - inversion_force / 2
assert depletion_force > 0
enclosed = cumulative_trapezoid(rho, z, initial=0)
local_force = depletion_force + inversion_force * (1 - enclosed)
bent_values = cumulative_trapezoid(local_force, z, initial=0)


def bent(x):
    return np.interp(x, z, bent_values)


bent_lowering = (grid_level(bent, ms, mb, U, hard=True)
                 - grid_level(bent, ms, mb, U))

# wall pressure equals mean force, also in the bent well
h = z[1] - z[0]
hop = C / (ms * h**2)
_, vec = eigh_tridiagonal(2 * hop + bent_values[1:-1],
                          -hop * np.ones(len(z) - 3),
                          select='i', select_range=(0, 0))
psi = vec[:, 0] / np.sqrt(h)
wall_pressure = C / ms * (psi[0] / h) ** 2
mean_force = np.sum(psi**2 * local_force[1:-1]) * h
assert abs(wall_pressure / mean_force - 1) < 1e-3

surface_force = depletion_force + inversion_force
oxide_force = surface_force * eps_s / eps_ox
tilted = grid_level(linear, ms, mb, U, oxide_force=oxide_force, t_ox=t_ox)
attenuation = np.exp(-2 * kappa(E, mb, U) * t_ox)
image = (COULOMB / (4 * eps_s) * (eps_s - eps_ox) / (eps_s + eps_ox)
         * trapezoid(np.r_[0.0, rho[1:] / z[1:]], z))

# filling of spin-degenerate parabolic subbands in one valley
kT = sc.k * temperature / sc.e
states = ms / (2 * np.pi * C)                    # per eV per nm^2


def filling(mu, bottom):
    return states * kT * np.log1p(np.exp((mu - bottom) / kT))


mu = brentq(lambda x: filling(x, E) + filling(x, second) - density,
            E - 1, E + 1)
upper_share = filling(mu, second) / density
fermi_kinetic = mu - E
assert fermi_kinetic > 0
# transverse kinetic energy is smaller in the heavier oxide
U_moving = U - fermi_kinetic * (1 - ms / mb)
moving_lowering = E0 - matched_level(F, ms, mb, U_moving)

print("-- further numbers, InGaAs/Al2O3")
print(f"second subband lowering: {1e3*(second_hard-second):.2f} meV")
print(f"subband spacing: {1e3*(second-E):.1f} meV")
print(f"gap used in two-band model: {gap:.2f} eV")
print(f"two-band hard-wall level: {1e3*np_hard:.2f} meV")
print(f"two-band lowering: {1e3*(np_hard-np_soft):.2f} meV")
print(f"sheet density: {density*1e14:.2e} cm^-2")
print(f"permittivities, channel and oxide: {eps_s:.1f}, {eps_ox:.1f}")
print(f"surface field in channel: {10*surface_force:.3f} MV/cm")
print(f"lowering in charge-bent well: {1e3*bent_lowering:.2f} meV")
print(f"wall pressure/mean force: {wall_pressure/mean_force:.5f}")
print(f"oxide field: {10*oxide_force:.3f} MV/cm")
print(f"level change by oxide tilt: {1e3*(tilted-E_grid):.3f} meV")
print(f"oxide thickness: {t_ox:.1f} nm")
print(f"density attenuation through oxide: {attenuation:.1e}")
print(f"image energy, hard-wall state: {1e3*image:.2f} meV")
print(f"temperature: {temperature:.0f} K; kT: {1e3*kT:.2f} meV")
print(f"Fermi level above first subband: {1e3*fermi_kinetic:.1f} meV")
print(f"share in second subband: {100*upper_share:.2f} percent")
print(f"lowering at Fermi wavevector: {1e3*moving_lowering:.2f} meV")
print(f"largest error of correction coefficient: {worst_coefficient:.1e}")
print("finished without a failed check")
```

It prints:

```
mean channel field: 0.20 MV/cm
-- InGaAs/Al2O3
channel mass, oxide mass: 0.043, 0.250 m_e
barrier height: 2.20 eV
mass ratio mb/ms: 5.814
Airy length: 3.538 nm
penetration depth 1/kappa0: 0.2632 nm
wall displacement d0: 1.5302 nm
hard-wall level: 165.46 meV
leading lowering: 30.604 meV
lowering with next term: 27.294 meV
full lowering, matching: 28.131 meV
full lowering, grid: 28.131 meV
lowering if mass ratio omitted: 5.264 meV
-- Si/SiO2
channel mass, oxide mass: 0.920, 0.500 m_e
barrier height: 3.10 eV
mass ratio mb/ms: 0.543
Airy length: 1.275 nm
penetration depth 1/kappa0: 0.1568 nm
wall displacement d0: 0.0852 nm
hard-wall level: 59.60 meV
leading lowering: 1.704 meV
lowering with next term: 1.715 meV
full lowering, matching: 1.714 meV
full lowering, grid: 1.714 meV
lowering if mass ratio omitted: 3.136 meV
-- further numbers, InGaAs/Al2O3
second subband lowering: 26.56 meV
subband spacing: 125.4 meV
gap used in two-band model: 0.74 eV
two-band hard-wall level: 159.19 meV
two-band lowering: 23.89 meV
sheet density: 1.00e+12 cm^-2
permittivities, channel and oxide: 13.9, 9.0
surface field in channel: 0.265 MV/cm
lowering in charge-bent well: 29.21 meV
wall pressure/mean force: 1.00000
oxide field: 0.409 MV/cm
level change by oxide tilt: -0.031 meV
oxide thickness: 4.0 nm
density attenuation through oxide: 1.7e-13
image energy, hard-wall state: 1.31 meV
temperature: 300 K; kT: 25.85 meV
Fermi level above first subband: 50.9 meV
share in second subband: 2.53 percent
lowering at Fermi wavevector: 28.37 meV
largest error of correction coefficient: 1.3e-05
finished without a failed check
```
